# Charge ripple of a Gaussian atom on a real-space grid: test program

```python
# Result under test: a Gaussian charge of standard deviation sigma, moved along
# one axis of a cubic grid of spacing h, has a summed charge that oscillates
# with leading relative amplitude 2 q, where q = exp(-2 pi^2 sigma^2 / h^2).
# Amplitude = half of the peak-to-peak swing. X = position of the atom.
# Lengths are in nm, energies in eV, charges in units of e.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import erf
from pyscf.pbc import gto as pbcgto

bohr = const.physical_constants["Bohr radius"][0] * 1e9
coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
k_boltzmann = const.k / const.e                           # eV/K

# Published Ge pseudopotential: valence charge and local radius
cell = pbcgto.Cell()
cell.atom = "Ge 0 0 0"
cell.a = np.eye(3) * 10.0
cell.basis = {"Ge": [[0, [0.5, 1.0]]]}
cell.pseudo = "gth-pade"
cell.mesh = [11, 11, 11]
cell.verbose = 0
cell.build(dump_input=False, parse_arg=False)
ge_data = list(cell._pseudo.values())[0]
charge = float(sum(ge_data[0]))
sigma = float(ge_data[1]) * bohr


def q_factor(h, s):
    return np.exp(-2 * np.pi**2 * s**2 / h**2)


def line_sum(X, h, s, power=0, reach=12.0):
    """Grid sum of (x-X)^power times a normalised 1D Gaussian centred at X."""
    n_max = int(np.ceil(reach * s / h)) + 1
    u = np.arange(-n_max, n_max + 1) * h - X
    return h * np.sum(u**power * np.exp(-u**2 / (2 * s**2))) / (np.sqrt(2 * np.pi) * s)


def half_swing(values):
    return (np.max(values) - np.min(values)) / 2


def line_amplitude(h, s, reach=12.0):
    return half_swing([line_sum(x, h, s, reach=reach)
                       for x in np.linspace(0, h, 201)])


def cube_sum(R, h, s, cutoff=None, self_energy=False):
    """Direct 3D grid sum of the unit charge, or of its own Coulomb energy."""
    n_max = int(np.ceil(8 * s / h)) + 1
    axis = np.arange(-n_max, n_max + 1) * h
    x, y, z = np.meshgrid(axis - R[0], axis - R[1], axis - R[2], indexing="ij")
    r2 = x**2 + y**2 + z**2
    f = np.exp(-r2 / (2 * s**2)) / (2 * np.pi * s**2)**1.5
    if cutoff is not None:
        f = np.where(r2 <= cutoff**2, f, 0.0)
    if self_energy:
        r = np.maximum(np.sqrt(r2), 1e-9)
        f = 0.5 * f * coulomb * erf(r / (np.sqrt(2) * s)) / r
    return h**3 * np.sum(f)


# The erf potential of the pseudopotential belongs to a Gaussian charge
for r in (0.5 * sigma, 1.5 * sigma, 3 * sigma):
    def rho(t):
        return np.exp(-t**2 / (2 * sigma**2)) / (2 * np.pi * sigma**2)**1.5
    inner = quad(lambda t: 4 * np.pi * t**2 * rho(t), 0, r)[0] / r
    outer = quad(lambda t: 4 * np.pi * t * rho(t), r, 12 * sigma)[0]
    assert np.isclose(inner + outer, erf(r / (np.sqrt(2) * sigma)) / r, rtol=1e-7)

# Fourier coefficients, extrema and remainder bounds from direct sums (h = 1)
ratio_rows = []
for ratio in (0.30, 0.40, 0.50, 0.70):
    q = q_factor(1.0, ratio)
    samples = np.array([line_sum(j / 64, 1.0, ratio) for j in range(64)])
    coeff = np.fft.rfft(samples).real / 64
    for m in range(4):
        assert abs(coeff[m] - q**(m * m)) < 1e-13
    X = np.linspace(0, 1, 201)
    S = np.array([line_sum(x, 1.0, ratio) for x in X])
    assert np.argmin(S) == 100 and np.argmax(S) in (0, 200)
    assert np.all(np.diff(S[:101]) < 0)
    rest = np.max(np.abs(S - 1 - 2 * q * np.cos(2 * np.pi * X)))
    assert rest <= 2 * q**4 / (1 - q**5) + 1e-13
    amp = half_swing(S)
    assert abs(amp - 2 * q) <= 2 * q**9 / (1 - q**16) + 1e-13
    ratio_rows.append((ratio, amp, 2 * q, rest))

# Ge core on three grids
grid_rows = []
for spacing in (0.03, 0.04, 0.05):
    direct = line_amplitude(spacing, sigma)
    formula = 2 * q_factor(spacing, sigma)
    assert np.isclose(direct, formula, rtol=1e-6)
    grid_rows.append((spacing, direct, formula))

h = 0.04
q = q_factor(h, sigma)
amp_line = line_amplitude(h, sigma)
shift = abs(line_amplitude(h, sigma, reach=8.0) / amp_line - 1)
assert shift < 1e-7

# Three dimensions: motion along an axis and along the body diagonal
scan = np.linspace(0, h, 201)
amp_axis = half_swing([cube_sum((x, 0, 0), h, sigma) for x in scan])
amp_diag = half_swing([cube_sum((x, x, x), h, sigma) for x in scan])
assert abs(amp_axis / (2 * q) - 1) < 5 * q
assert np.isclose(amp_diag, 6 * q, rtol=1e-6)

# Spurious dipole, also after the charge has been rescaled to its true value
S = np.array([line_sum(x, h, sigma) for x in scan])
D = np.array([line_sum(x, h, sigma, power=1) for x in scan])
dipole_amp = 4 * np.pi * sigma**2 * q / h
dipole_law = -dipole_amp * np.sin(2 * np.pi * scan / h)
assert np.max(np.abs(D - dipole_law)) < 1e-6 * dipole_amp
assert np.max(np.abs(D / S - dipole_law)) < 1e-3 * dipole_amp

# Energy error in a potential phi0 + field * x, summed directly on the grid
phi0, field, temperature = 10.0, 10.0, 700.0
n_max = int(np.ceil(12 * sigma / h)) + 1
x_grid = np.arange(-n_max, n_max + 1) * h
error_direct = []
for x in scan:
    g = np.exp(-(x_grid - x)**2 / (2 * sigma**2)) / (np.sqrt(2 * np.pi) * sigma)
    error_direct.append(charge * (h * np.sum(g * (phi0 + field * x_grid))
                                  - (phi0 + field * x)))
error_law = charge * ((phi0 + field * scan) * 2 * q * np.cos(2 * np.pi * scan / h)
                      + field * dipole_law)
energy_amp = charge * phi0 * 2 * q
field_amp = charge * field * dipole_amp
assert np.max(np.abs(np.array(error_direct) - error_law)) < 1e-6 * energy_amp

# Spurious force in the constant potential by central differences
step = 1e-3 * h
force = [-charge * phi0 * (line_sum(x + step, h, sigma)
                           - line_sum(x - step, h, sigma)) / (2 * step) for x in scan]
force_amp = 4 * np.pi * q * charge * phi0 / h
assert np.isclose(np.max(np.abs(force)), force_amp, rtol=1e-4)
rate_factor = np.exp(2 * energy_amp / (k_boltzmann * temperature))

# Largest spacing for a wanted relative amplitude, by root search
target = 1e-6
h_max = sigma * np.sqrt(2 * np.pi**2 / np.log(2 / target))
h_root = brentq(lambda s: np.log(line_amplitude(s, sigma) / target), 0.03, 0.05)
assert np.isclose(h_max, h_root, rtol=1e-6)

# Effects outside the law: finite cutoff radius and the core's own energy
cut4 = half_swing([cube_sum((x, 0, 0), h, sigma, 4 * sigma) for x in scan])
cut6 = half_swing([cube_sum((x, 0, 0), h, sigma, 6 * sigma) for x in scan])
assert abs(cut6 / amp_axis - 1) < 1e-2
assert abs(cut4 / amp_axis - 1) > 0.1
own = charge**2 * np.array([cube_sum((x, 0, 0), h, sigma, self_energy=True)
                            for x in scan])
own_exact = charge**2 * coulomb / (2 * np.sqrt(np.pi) * sigma)
own_amp = half_swing(own)
assert np.isclose(np.mean(own), own_exact, rtol=1e-2)
assert own_amp / own_exact > 2 * q

print("Tests with h = 1: sigma/h, direct amplitude, 2q, largest remainder")
for row in ratio_rows:
    print(f"  {row[0]:.2f}  {row[1]:.6e}  {row[2]:.6e}  {row[3]:.2e}")
print(f"Ge core charge: {charge:.0f} e")
print(f"Ge core sigma: {sigma / bohr:.4f} bohr = {sigma:.5f} nm")
print("Ge core: h (nm), direct amplitude, 2q")
for row in grid_rows:
    print(f"  {row[0]:.2f}  {row[1]:.4e}  {row[2]:.4e}")
print(f"Main example, h: {h:.2f} nm")
print(f"sigma/h: {sigma / h:.4f}")
print(f"exponent 2 pi^2 sigma^2/h^2: {2 * np.pi**2 * sigma**2 / h**2:.4f}")
print(f"q: {q:.4e}")
print(f"relative amplitude 2q: {2 * q:.4e}")
print(f"relative shift, sum to 8 sigma instead of 12 sigma: {shift:.1e}")
print(f"charge amplitude: {charge * 2 * q:.4e} e")
print(f"3D amplitude along an axis: {amp_axis:.4e}")
print(f"3D axis amplitude over 2q, minus 1: {amp_axis / (2 * q) - 1:.2e}")
print(f"3D amplitude along the body diagonal through a grid point: {amp_diag:.4e}")
print(f"diagonal amplitude over 2q: {amp_diag / (2 * q):.5f}")
print(f"dipole amplitude per unit charge: {dipole_amp:.3e} nm")
print(f"chosen potential: {phi0:.0f} V; chosen field: {field:.0f} V/nm")
print(f"energy amplitude, constant potential: {energy_amp * 1e3:.3f} meV")
print(f"energy amplitude, dipole in field: {field_amp * 1e3:.3f} meV")
print(f"force amplitude, constant potential: {force_amp:.4f} eV/nm")
print(f"temperature: {temperature:.0f} K; kT: {k_boltzmann * temperature * 1e3:.2f} meV")
print(f"hop-rate factor from full swing in the constant potential: {rate_factor:.3f}")
print(f"wanted relative amplitude: {target:.0e}")
print(f"largest spacing for it: {h_max:.5f} nm")
print(f"amplitude with charge cut at 4 sigma, line through grid points: {cut4:.3e}")
print(f"amplitude with charge cut at 6 sigma: {cut6:.4e}")
print(f"core self-energy, analytic: {own_exact:.2f} eV")
print(f"core self-energy ripple amplitude on grid, analytic potential: {own_amp * 1e3:.1f} meV")
print(f"core self-energy relative ripple: {own_amp / own_exact:.3e}")
print("all assertions hold")
```

It prints:

```
Tests with h = 1: sigma/h, direct amplitude, 2q, largest remainder
  0.30  3.384493e-01  3.384491e-01  1.64e-03
  0.40  8.499811e-02  8.499811e-02  6.52e-06
  0.50  1.438377e-02  1.438377e-02  5.35e-09
  0.70  1.260206e-04  1.260206e-04  3.45e-16
Ge core charge: 4 e
Ge core sigma: 0.5400 bohr = 0.02858 nm
Ge core: h (nm), direct amplitude, 2q
  0.03  3.3354e-08  3.3354e-08
  0.04  8.4328e-05  8.4328e-05
  0.05  3.1695e-03  3.1695e-03
Main example, h: 0.04 nm
sigma/h: 0.7144
exponent 2 pi^2 sigma^2/h^2: 10.0739
q: 4.2164e-05
relative amplitude 2q: 8.4328e-05
relative shift, sum to 8 sigma instead of 12 sigma: 0.0e+00
charge amplitude: 3.3731e-04 e
3D amplitude along an axis: 8.4342e-05
3D axis amplitude over 2q, minus 1: 1.69e-04
3D amplitude along the body diagonal through a grid point: 2.5298e-04
diagonal amplitude over 2q: 3.00000
dipole amplitude per unit charge: 1.082e-05 nm
chosen potential: 10 V; chosen field: 10 V/nm
energy amplitude, constant potential: 3.373 meV
energy amplitude, dipole in field: 0.433 meV
force amplitude, constant potential: 0.5298 eV/nm
temperature: 700 K; kT: 60.32 meV
hop-rate factor from full swing in the constant potential: 1.118
wanted relative amplitude: 1e-06
largest spacing for it: 0.03333 nm
amplitude with charge cut at 4 sigma, line through grid points: 2.971e-04
amplitude with charge cut at 6 sigma: 8.4341e-05
core self-energy, analytic: 227.44 eV
core self-energy ripple amplitude on grid, analytic potential: 342.9 meV
core self-energy relative ripple: 1.507e-03
all assertions hold
```
